# Threshold-voltage shift from electrons trapped at a two-dimensional channel interface: test program

```python
# Result under test: N_t electrons per area, trapped at the channel interface,
# raise the threshold voltage of an n-channel transistor by q*N_t/C.
# q: elementary charge; C: insulator capacitance per area (gate to channel).
# Threshold: gate voltage at which the mobile density reaches a fixed value.
# Check: grid solution of the Poisson equation in the insulator, made
# self-consistent with the Fermi-Dirac density of a two-dimensional channel.
import numpy as np
from scipy.constants import e as q, k, hbar, m_e, epsilon_0
from scipy.linalg import solve_banded
from scipy.optimize import brentq

PER_CM2 = 1e4                    # one per cm^2, expressed in 1/m^2
trapped = 1e12 * PER_CM2         # 1/m^2
capacitance = 1e-6 * PER_CM2     # F/m^2
permittivity_ratio = 10.0
temperature = 300.0              # K
band_edge = 0.5                  # eV above Fermi level at zero potential
degeneracy = 4                   # spin times valley
mass_ratio = 0.5
threshold_density = 1e11 * PER_CM2
overdrive = 0.5                  # V
trap_depth = 0.05                # eV below band edge, for traps that fill

thermal_voltage = k * temperature / q
permittivity = permittivity_ratio * epsilon_0
thickness = permittivity / capacitance
cells = 40
step = thickness / cells
bands = np.ones((3, cells))
bands[1, :] = -2.0
bands[1, -1] = -1.0              # zero field beyond the channel


def density_scale(mass):
    """Density of states times kT, in 1/m^2."""
    states = degeneracy * mass * m_e / (2 * np.pi * hbar**2)
    return states * k * temperature


def mobile_density(potential, mass):
    x = (potential - band_edge) / thermal_voltage
    return density_scale(mass) * np.logaddexp(0.0, x)


def channel_potential(gate, electrons):
    """Poisson equation on the grid; electrons: sheet density at each node."""
    rhs = q * electrons * step / permittivity
    rhs[0] -= gate
    return solve_banded((1, 1), bands, rhs)[-1]


def no_traps(potential):
    return np.zeros(cells)


def sheet_at(node):
    def profile(potential):
        sheet = np.zeros(cells)
        sheet[node] = trapped
        return sheet
    return profile


def filling_traps(potential):
    x = (band_edge - trap_depth - potential) / thermal_voltage
    sheet = np.zeros(cells)
    sheet[-1] = trapped / (1.0 + np.exp(x))
    return sheet


def solved_density(gate, traps, mass=mass_ratio):
    def mismatch(potential):
        electrons = traps(potential)
        electrons[-1] += mobile_density(potential, mass)
        return channel_potential(gate, electrons) - potential
    potential = brentq(mismatch, -2.0, gate + 0.1, xtol=1e-13)
    return mobile_density(potential, mass)


def gate_for_density(target, traps, mass=mass_ratio):
    def mismatch(gate):
        return np.log(solved_density(gate, traps, mass) / target)
    return brentq(mismatch, 0.0, 3.0, xtol=1e-11)


def solved_shift(target, traps, mass=mass_ratio):
    return (gate_for_density(target, traps, mass)
            - gate_for_density(target, no_traps, mass))


interface = sheet_at(cells - 1)
formula_shift = q * trapped / capacitance

# Rigid shift: same value at every density and effective mass
densities = [1e10, 1e11, 1e12, 5e12]
shifts = [solved_shift(n * PER_CM2, interface) for n in densities]
assert np.allclose(shifts, formula_shift, rtol=0, atol=1e-7)
masses = [0.1, 2.0]
mass_shifts = [solved_shift(1e12 * PER_CM2, interface, m) for m in masses]
assert np.allclose(mass_shifts, formula_shift, rtol=0, atol=1e-7)

# Trapped sheet halfway between gate and channel
half_shift = solved_shift(threshold_density, sheet_at(cells // 2 - 1))
assert abs(half_shift - 0.5 * formula_shift) < 1e-7

# Mobile electrons lost at fixed gate voltage
threshold_before = gate_for_density(threshold_density, no_traps)
threshold_after = gate_for_density(threshold_density, interface)
gate_fixed = threshold_before + overdrive
density_before = solved_density(gate_fixed, no_traps)
density_after = solved_density(gate_fixed, interface)
lost = density_before - density_after
mean_density = 0.5 * (density_before + density_after)
scale = density_scale(mass_ratio)
quantum_cap = (q * scale / thermal_voltage
               * (1.0 - np.exp(-mean_density / scale)))
lost_formula = trapped * quantum_cap / (quantum_cap + capacitance)
assert lost < trapped
assert abs(lost / lost_formula - 1.0) < 0.01  # linearised formula

# Series capacitance would overestimate the shift
series_cap = capacitance * quantum_cap / (capacitance + quantum_cap)
wrong_shift = q * trapped / series_cap
assert wrong_shift > max(shifts) + 0.001

# Traps that fill during the sweep: shift depends on where it is read
fill_low = solved_shift(1e10 * PER_CM2, filling_traps)
fill_high = solved_shift(1e12 * PER_CM2, filling_traps)
assert fill_low < 0.05 * formula_shift
assert 0.4 * formula_shift < fill_high < formula_shift

print("INPUTS")
print(f"trapped electrons: {trapped / PER_CM2:.3e} cm^-2")
print(f"insulator capacitance: {capacitance / PER_CM2:.3e} F/cm^2")
print(f"elementary charge: {q:.6e} C")
print("ANSWER")
print(f"trapped charge, magnitude: {q * trapped / PER_CM2:.4e} C/cm^2")
print(f"threshold shift q*N_t/C: {formula_shift:+.4f} V")
print(f"same shift: {1e3 * formula_shift:+.1f} mV")
print("MODEL FOR THE NUMERICAL CHECK")
print(f"relative permittivity: {permittivity_ratio:.1f}")
print(f"insulator thickness: {thickness * 1e9:.3f} nm")
print(f"effective mass: {mass_ratio:.2f} electron masses")
print(f"total degeneracy: {degeneracy}")
print(f"band edge at zero potential: {band_edge:.2f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"threshold density: {threshold_density / PER_CM2:.1e} cm^-2")
print("GRID SOLUTION")
print(f"threshold without traps: {threshold_before:.4f} V")
print(f"threshold with traps: {threshold_after:.4f} V")
for n, shift in zip(densities, shifts):
    print(f"shift read at density {n:.0e} cm^-2: {shift:.4f} V")
for m, shift in zip(masses, mass_shifts):
    print(f"shift at 1e12 cm^-2, mass {m:.1f}: {shift:.4f} V")
print(f"shift, sheet halfway to gate: {half_shift:.4f} V")
print("FIXED GATE VOLTAGE")
print(f"gate above original threshold: {overdrive:.2f} V")
print(f"density without traps: {density_before / PER_CM2:.3e} cm^-2")
print(f"density with traps: {density_after / PER_CM2:.3e} cm^-2")
print(f"mobile electrons lost: {lost / PER_CM2:.3e} cm^-2")
print(f"loss from formula: {lost_formula / PER_CM2:.3e} cm^-2")
print(f"mean density: {mean_density / PER_CM2:.3e} cm^-2")
print(f"quantum capacitance: {quantum_cap / PER_CM2 * 1e6:.2f} uF/cm^2")
print(f"series capacitance: {series_cap / PER_CM2 * 1e6:.4f} uF/cm^2")
print(f"wrong shift from series value: {wrong_shift:.4f} V")
print("TRAPS THAT FILL DURING THE SWEEP")
print(f"trap level below band edge: {trap_depth:.2f} eV")
print(f"shift read at 1e10 cm^-2: {fill_low:.4f} V")
print(f"shift read at 1e12 cm^-2: {fill_high:.4f} V")
print("no test failed")
```

Output:

```
INPUTS
trapped electrons: 1.000e+12 cm^-2
insulator capacitance: 1.000e-06 F/cm^2
elementary charge: 1.602177e-19 C
ANSWER
trapped charge, magnitude: 1.6022e-07 C/cm^2
threshold shift q*N_t/C: +0.1602 V
same shift: +160.2 mV
MODEL FOR THE NUMERICAL CHECK
relative permittivity: 10.0
insulator thickness: 8.854 nm
effective mass: 0.50 electron masses
total degeneracy: 4
band edge at zero potential: 0.50 eV
temperature: 300 K
threshold density: 1.0e+11 cm^-2
GRID SOLUTION
threshold without traps: 0.3951 V
threshold with traps: 0.5553 V
shift read at density 1e+10 cm^-2: 0.1602 V
shift read at density 1e+11 cm^-2: 0.1602 V
shift read at density 1e+12 cm^-2: 0.1602 V
shift read at density 5e+12 cm^-2: 0.1602 V
shift at 1e12 cm^-2, mass 0.1: 0.1602 V
shift at 1e12 cm^-2, mass 2.0: 0.1602 V
shift, sheet halfway to gate: 0.0801 V
FIXED GATE VOLTAGE
gate above original threshold: 0.50 V
density without traps: 2.671e+12 cm^-2
density with traps: 1.747e+12 cm^-2
mobile electrons lost: 9.243e+11 cm^-2
loss from formula: 9.253e+11 cm^-2
mean density: 2.209e+12 cm^-2
quantum capacitance: 12.38 uF/cm^2
series capacitance: 0.9253 uF/cm^2
wrong shift from series value: 0.1732 V
TRAPS THAT FILL DURING THE SWEEP
trap level below band edge: 0.05 eV
shift read at 1e10 cm^-2: 0.0010 V
shift read at 1e12 cm^-2: 0.0643 V
no test failed
```
